# Slotboom Variables and Self-Adjoint Carrier Operators at Fixed Potential

## 1. What goes wrong with densities

Suppose the electrostatic potential in a semiconductor device is known and the electron density is sought. The equation is linear, but drift gives it a first-derivative term, so its discretized matrix is generally not symmetric. Cholesky factorization and the ordinary conjugate-gradient method do not apply to such a matrix, and no energy is visible that would prove the solution unique.

A change of variable removes the drift term. It must be made with care: symmetry under an integral is weaker than self-adjointness, and the result concerns each carrier separately, with the potential held fixed.

## 2. Equations and assumptions

Let $\Omega$ be a bounded, connected region with a Lipschitz boundary, made of one material at uniform temperature $T$. Write $\Phi$ for the potential in volts, $V_T=kT/q$ for the thermal voltage, with $q>0$, and $\psi=\Phi/V_T$. The conventional electron and hole current densities are

$$
J_n=q\mu_n nE+qD_n\nabla n,\qquad J_p=q\mu_p pE-qD_p\nabla p .
$$

Here $E=-\nabla\Phi=-V_T\nabla\psi$. The Einstein relation $D=\mu V_T$ holds for each carrier, so $\mu E=-D\nabla\psi$ and

$$
J_n=qD_n(\nabla n-n\nabla\psi),\qquad
J_p=-qD_p(\nabla p+p\nabla\psi).
$$

In the stationary state without net generation, $\nabla\cdot J_n=\nabla\cdot J_p=0$.

The diffusivities may be tensors that vary in space. They are real, symmetric, bounded and uniformly positive, and do not depend on the unknown carrier densities. The potential is bounded. Densities are prescribed on contacts $\Gamma_D$ of positive area; no normal current crosses the remaining boundary $\Gamma_N$.

## 3. Absorbing drift into a weight

Let $n_i$ be the constant intrinsic density. Boltzmann statistics express the densities through quasi-Fermi potentials $\varphi_n,\varphi_p$:

$$
n=n_i e^{\psi-\varphi_n/V_T},\qquad p=n_i e^{\varphi_p/V_T-\psi}.
$$

The Slotboom variables are $u=e^{-\varphi_n/V_T}$ and $v=e^{\varphi_p/V_T}$, so

$$
n=n_i e^\psi u,\qquad p=n_i e^{-\psi}v.
$$

Differentiating the first product gives

$$
\nabla n=n_i e^\psi\nabla u+n_i e^\psi u\nabla\psi
=n_i e^\psi\nabla u+n\nabla\psi .
$$

The last term is the one that drift subtracts. For holes the exponent has the opposite sign:

$$
\nabla p=n_i e^{-\psi}\nabla v-p\nabla\psi .
$$

Therefore

$$
J_n=qD_n n_i e^\psi\nabla u,\qquad
J_p=-qD_p n_i e^{-\psi}\nabla v .
$$

Drift has not been neglected; it is contained in the exponential weight. After division by $q$, the continuity equations are $L_nu=0$ and $L_pv=0$, where

$$
L_nu=-\nabla\cdot(n_i e^\psi D_n\nabla u),\qquad
L_pv=-\nabla\cdot(n_i e^{-\psi}D_p\nabla v).
$$

At equilibrium the two quasi-Fermi potentials are equal and constant, so $u$ and $v$ are constant, $uv=1$, and both currents vanish even where the electric field is large.

## 4. Symmetry, and what it needs

Both operators have the form $Lf=-\nabla\cdot(K\nabla f)$, with $K=n_i e^{\pm\psi}D$. Take smooth real functions $f,g$ and the outward normal $\nu$. From

$$
\nabla\cdot(gK\nabla f)=\nabla g\cdot K\nabla f+g\nabla\cdot(K\nabla f)
$$

and the divergence theorem,

$$
\int_\Omega gLf\,dV=\int_\Omega\nabla g\cdot K\nabla f\,dV
-\oint g\,(K\nabla f)\cdot\nu\,dS .
$$

Exchange $f$ and $g$ and subtract. The volume terms cancel because $K$ is symmetric:

$$
\int_\Omega(gLf-fLg)\,dV
=\oint(fK\nabla g-gK\nabla f)\cdot\nu\,dS .
$$

If $f$ and $g$ vanish on $\Gamma_D$ and their normal fluxes vanish on $\Gamma_N$, the right side is zero. Hence $L$ is symmetric in the ordinary inner product $(f,g)=\int_\Omega fg\,dV$.

Anisotropic mobility is allowed. A magnetic field, however, gives the diffusivity an antisymmetric part $D_a$. The volume terms then leave $2\int n_i e^{\pm\psi}\nabla g\cdot D_a\nabla f\,dV$, which is generally not zero.

## 5. Why symmetry is not enough

An operator is self-adjoint when it equals its adjoint $L^*$, domain included. A function $z$ belongs to the domain of $L^*$ if some $h$ in $L^2$ satisfies $(Lf,z)=(f,h)$ for every allowed $f$; then $L^*z=h$.

Consider $Lf=-(Kf')'$ on an interval, and demand both $f=0$ and $f'=0$ at each end. The boundary terms vanish, so this operator is symmetric. But

$$
(Lf,1)=-\int(Kf')'\,dx=-[Kf']=0
$$

for every allowed $f$. The function $1$ therefore belongs to the adjoint domain, with $L^*1=0$, although it violates the end conditions. The adjoint has a larger domain than $L$: too many boundary conditions have been imposed.

## 6. The correct domain and the proof

Let $H_D$ contain the functions that are square-integrable together with their first derivatives and vanish on $\Gamma_D$. Define the energy form

$$
\mathcal E(f,g)=\int_\Omega\nabla g\cdot K\nabla f\,dV .
$$

A function $f\in H_D$ belongs to the domain of $L$ if there is an $h\in L^2$ with $\mathcal E(f,g)=(h,g)$ for every $g\in H_D$; then $Lf=h$. This $h$ is unique because $H_D$ is dense in $L^2$. The zero-flux condition on $\Gamma_N$ is contained in this definition, since $g$ is free there.

**Coercivity.** If $|\psi|\le M$ and $D$ has lower bound $d_0>0$, then

$$
\mathcal E(f,f)\ge n_i e^{-M}d_0\|\nabla f\|^2 .
$$

Poincaré's inequality adds $\|f\|^2\le C\|\nabla f\|^2$. To see why, suppose no such $C$ existed. There would be functions in $H_D$ with $\|f_j\|=1$ and $\|\nabla f_j\|\to0$. By Rellich's compactness theorem a subsequence converges in $L^2$. As the gradients tend to zero, it converges in $H^1$ to a constant, which must vanish on $\Gamma_D$ and yet have norm one. That is impossible.

Since $K$ is also bounded above, $\mathcal E$ is an inner product on $H_D$ whose norm is equivalent to the usual one.

**Every right side is reached.** For given $h\in L^2$, the map $g\mapsto(h,g)$ is a bounded linear functional on $H_D$. The Riesz representation theorem supplies one and only one $f\in H_D$ with $\mathcal E(f,g)=(h,g)$ for all $g$. Thus $Lf=h$ has a unique solution.

**The domain is dense.** Let $h$ be orthogonal to the domain of $L$, and solve $Ly=h$. Since $y$ is in the domain, $0=(h,y)=(Ly,y)=\mathcal E(y,y)$. Coercivity gives $y=0$, hence $h=0$.

**The adjoint is no larger.** Symmetry of $\mathcal E$ gives $(Lf,g)=(f,Lg)$ on the domain. Now let $z$ be in the domain of $L^*$, with $L^*z=h$, and solve $Ly=h$. For every allowed $f$,

$$
(Lf,z)=(f,h)=(f,Ly)=(Lf,y),
$$

so $(Lf,z-y)=0$. Since $Lf$ runs through all of $L^2$, $z=y$. Every function in the adjoint domain is already in the domain of $L$, and $L^*=L$. Coercivity makes the operator strictly positive. This proves the result for both carriers.

**Actual contact values.** The values of $u$ at the contacts are usually not zero. Choose any $u_0\in H^1$ that has them and write $u=u_0+r$ with $r\in H_D$. The equation becomes $\mathcal E(r,g)=-\mathcal E(u_0,g)$, and Riesz's theorem again gives a unique solution. The contact values are data; the self-adjoint operator acts on functions that vanish at the contacts.

**No contacts.** If $\Gamma_D$ is empty, constants have zero energy. The operator is then nonnegative but not invertible. Adding the identity restores coercivity, so the argument shows that $L+1$, and hence $L$, is self-adjoint.

## 7. The same operator acting on density

Put $w=n_i e^\psi$, so that $n=wu$. The density operator is

$$
A_nn=-\nabla\cdot[D_n(\nabla n-n\nabla\psi)]=L_n(n/w).
$$

For smooth $m,n$ that vanish on the whole boundary, integration by parts gives

$$
\int(mA_nn-nA_nm)\,dV
=\int(m\nabla n-n\nabla m)\cdot D_n\nabla\psi\,dV .
$$

This vanishes for constant $\psi$ but not in general. With weight $1/w$ instead,

$$
\int\frac{m\,A_nn}{w}\,dV
=\int\frac mw\,L_n\!\left(\frac nw\right)dV
=\mathcal E\!\left(\frac nw,\frac mw\right),
$$

which is symmetric. Since $w$ is bounded above and away from zero, $A_n$ is also onto and densely defined, and the proof of Section 6 makes it self-adjoint in the weighted space. For holes the weight is $1/(n_i e^{-\psi})$.

This settles which eigenvalues are decay rates. With $\psi$ frozen, a disturbance of the density obeys $\partial_t n=q^{-1}\nabla\cdot J_n=-A_nn$. Inserting $n=wu\,e^{-\lambda t}$ gives

$$
L_nu=\lambda wu,\qquad
\lambda=\frac{\mathcal E(u,u)}{\int wu^2\,dV}>0 .
$$

An ordinary eigenvalue of $L_n$ is not a decay rate. Adding a constant $c$ to $\psi$ multiplies it by $e^c$, though no electric field has changed. In the quotient above that factor cancels.

## 8. Currents in one dimension

Let $0\le x\le\ell$, with constant diffusivities. The electron current is constant, so $u'=J_n e^{-\psi}/(qD_nn_i)$. Integrating from contact to contact, and doing the same for holes,

$$
J_n=\frac{qD_nn_i[u(\ell)-u(0)]}{\int_0^\ell e^{-\psi}dx},\qquad
J_p=-\frac{qD_pn_i[v(\ell)-v(0)]}{\int_0^\ell e^\psi dx}.
$$

Take electron density $N$ at both contacts, $\psi(0)=0$ and $\psi(\ell)=\beta=V/V_T$. Then $u(0)=N/n_i$ and $u(\ell)=Ne^{-\beta}/n_i$. With $s=x/\ell$ and $I_n=\int_0^1e^{-\psi}ds$,

$$
J_n=-\frac{qD_nN}{\ell}\,\frac{1-e^{-\beta}}{I_n}.
$$

For positive bias the right contact attracts electrons. They move right, so the conventional current is negative.

Without a barrier $\psi=\beta s$ and $I_n=(1-e^{-\beta})/\beta$. Then $J_n=-qD_nN\beta/\ell=-q\mu_nNV/\ell$, which is Ohm's law.

For a high barrier, $e^{-\psi}$ is concentrated near the minimum $\psi_m$ of $\psi$. Expanding to second order there and extending the Gaussian integral to infinity gives

$$
I_n\simeq e^{-\psi_m}\sqrt{2\pi/\psi''_m},
$$

with derivatives taken in $s$. The current then depends exponentially on the barrier height.

## 9. A 4H-SiC barrier

The potential is prescribed as

$$
\Phi(x)=Vx/\ell-\Phi_b\sin^2(\pi x/\ell),
$$

with $\ell=4000$ nm, $\Phi_b=0.3$ V, $V=0.05$ V, $N=10^{16}$ cm$^{-3}$ and $T=300$ K. The rough electron mobility is 800 cm$^2$/(V s). With $V_T=0.02585$ V, $D_n=20.68$ cm$^2$/s.

Numerical quadrature gives $I_n=7132$. The high-barrier formula, with $\psi_m=-10.65$ and $\psi''_m=229$, gives about $7.0\times10^3$, roughly 2% less. Since $\beta=1.934$, $1-e^{-\beta}=0.8554$. The prefactor $qD_nN/\ell$ is 82.84 A/cm$^2$, so

$$
J_n=-82.84\times\frac{0.8554}{7132}
=-9.94\times10^{-3}\ \text{A/cm}^2 .
$$

At the same bias, the barrier-free formula gives $-160$ A/cm$^2$.

Rough band data for 4H-SiC give an intrinsic density of order $10^{-8}$ cm$^{-3}$; the value used here is $n_i=8.5\times10^{-9}$ cm$^{-3}$. Thus $u$ falls from $1.2\times10^{24}$ to $1.7\times10^{23}$ between the contacts, while the electron density at midpoint is $1.26\times10^{11}$ cm$^{-3}$.

For holes, take the equilibrium density $n_i^2/N$ at both contacts and a rough mobility of 100 cm$^2$/(V s). The formula gives $J_p=-7\times10^{-47}$ A/cm$^2$. This has no practical meaning. The net Shockley–Read–Hall rate through a midgap level, estimated from these profiles with a rough 1 µs lifetime, has the sign of $uv-1$: it changes from recombination to generation near the barrier top. Its magnitude, integrated over the length and multiplied by $q$, is $3\times10^{-45}$ A/cm$^2$, about 45 times the hole current. Neglecting generation and recombination is safe here for electrons, not for holes.

To find decay times, $L_nu=\lambda wu$ was solved in a basis of 48 polynomials vanishing at the contacts. The lowest rate is $181\,D_n/\ell^2$, a decay time of 43 ps with the potential frozen. With $n_i$ and $D_n/\ell^2$ divided out, the lowest ordinary eigenvalue of $L_n$ is 0.0069. Misread as a rate, it would give 1.1 µs.

## 10. How far the example represents a device

The prescribed potential satisfies Poisson's equation at this bias if the net ionized doping, donors minus acceptors, is

$$
C=n-p-\varepsilon\Phi''/q .
$$

With a rough relative permittivity of 9.7, $C$ ranges from $1.03\times10^{16}$ to $-2.0\times10^{14}$ cm$^{-3}$: n-type near the contacts and lightly p-type at the barrier. The length and contact density are of the order found in SiC drift layers, but power devices usually have much more heavily doped contact regions and block hundreds of volts or more. The largest field here is 0.0025 MV/cm, about 0.1% of a rough breakdown field of 2.5 MV/cm. This is a low-field model, not a prediction of blocking leakage, for which generation cannot be dropped. Of the room-temperature transport assumptions sized here, the mobility matters most, because the current is proportional to its value near the barrier top. It is roughly 20% lower in the basal plane than along the $c$ axis. The value 800 is close to a basal-plane figure at $10^{16}$ cm$^{-3}$; in the lightly doped barrier, if it is not compensated, the basal-plane mobility would be roughly 20% above 800, and the current larger in proportion. The inertia of electrons crossing the barrier top matters much less. For mass $m$, the momentum relaxation time is $\tau=mD_n/(kT)$, and the curvature of the barrier sets the rate $\omega=\sqrt{kT\psi''_m/m}/\ell$. A rough mass of 0.4 electron masses gives $\omega\tau\approx0.07$. Because the barrier is smooth and many mean free paths wide, the current is reduced only by a fraction of order $(\omega\tau)^2$, about 0.5 to 1% if energy relaxes as fast as momentum. Slower energy relaxation raises this, to about 4% in a one-dimensional model where it is five times slower. Adding a thermionic resistance in series, as at an abrupt contact, would overstate this effect. At 450 K, with potential and contact densities held fixed and mobility scaled roughly as $T^{-2.4}$, the current is $-0.13$ A/cm$^2$, some 13 times larger in magnitude. A real structure has fixed doping instead. Keeping $C$ and the contact densities and solving Poisson's equation again at 450 K deepens the minimum of $\Phi$ from $-0.275$ to $-0.322$ V, and the current is $-0.040$ A/cm$^2$, only 4 times larger.

## 11. The discrete counterpart

Divide the line into cells of width $h$, with linear $\psi$ in each. Number the nodes by $j$, write $n_j$ for the electron density at node $j$, and let $\delta=\psi_{j+1}-\psi_j$. Section 8 applied to one cell gives

$$
\frac{J_n}{qD_n}=
\frac{n_{j+1}e^{-\psi_{j+1}}-n_j e^{-\psi_j}}
{h(e^{-\psi_j}-e^{-\psi_{j+1}})/\delta}.
$$

Multiplying numerator and denominator by $e^{\psi_j}$ yields the Scharfetter–Gummel flux

$$
\frac{J_n}{qD_n}=\frac{B(\delta)n_{j+1}-B(-\delta)n_j}{h},
\qquad B(\delta)=\frac{\delta}{e^\delta-1}.
$$

Apart from a common factor, the matrix entries coupling nodes $j$ and $j+1$ are $-B(\delta)$ above the diagonal and $-B(-\delta)=-e^\delta B(\delta)$ below it. They differ. The substitution $n_j\propto e^{\psi_j}u_j$ multiplies column $j$ by $e^{\psi_j}$, and both entries become $-B(\delta)e^{\psi_{j+1}}$. The matrix for $u$ is symmetric.

For the example, the current differs from the closed formula by 0.17% with 100 cells and by 0.043% with 200. Halving $h$ divides the error by four.

Symmetry does not guarantee good conditioning. With 200 cells the condition number is $2.1\times10^3$ for the density matrix and $1.4\times10^8$ for the Slotboom matrix. Most of the latter comes from the spread of the weights: dividing each row and column by the square root of its diagonal entry keeps the symmetry and lowers the number to about 900. There is also a range limit: in double precision $e^\psi$ overflows at $\Phi=18.3$ V at 300 K, whereas 1200 V would need about 20,000 decades. At such voltages one can compute with densities, whose matrix contains potential differences between neighbouring nodes, and keep the Slotboom form for analysis.

## 12. Where the result stops

Fixing $\psi$ is essential. If the potential also varies, the linearized electron flux, divided by $qD_n$, is $w(\nabla\delta u+\delta\psi\,\nabla u)$. At equilibrium $\nabla u=0$, so a change of potential does not enter the electron equation. A change of $u$ still enters Poisson's equation, through the charge $-qw\,\delta u$. One coupling is zero and its partner is not, so the coupled linearized system in these variables is not symmetric. Gummel's iteration avoids this by freezing $\psi$ during each carrier solve.

A prescribed generation rate changes the right side and leaves the operator alone. A recombination term $c(x)u$, with fixed bounded $c\ge0$, adds $\int cfg\,dV$ to the energy form and preserves the proof. If mobility depends on the gradient of the quasi-Fermi potential, $K$ depends on $u$ and the equation is nonlinear. Fermi–Dirac statistics have a similar effect: the current is still $-q\mu_nn\nabla\varphi_n=q\mu_nV_T(n/u)\nabla u$, but $n/u$ is no longer a function of the potential alone.
